# The holon band and the doping-driven Mott transition of the Hubbard chain

## Model and conventions

A one-dimensional channel is modelled as a chain of $L$ sites with one orbital per site. Electrons hop between neighbours with amplitude $t>0$, and two electrons on the same site cost an energy $U>0$:

$$H=-t\sum_{i,\tau}\left(c^\dagger_{i\tau}c_{i+1,\tau}+c^\dagger_{i+1,\tau}c_{i\tau}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow}.$$

Here $\tau$ is the spin. We take a ring with even $L\to\infty$, zero temperature and zero magnetization. The number of electrons per site is $n=N/L\le1$, the hole doping is $\delta=1-n$, and the chemical potential is $\mu=dE/dN$. The coupling is written as

$$u=\frac{U}{4t}.$$

Until the last problem, $\hbar$ and the lattice constant $a$ are set to 1. A momentum is then a pure number, a velocity is an energy, and a mass is an inverse energy.

The Bethe ansatz labels the ground state by two sets of numbers called rapidities. The charge rapidities $k$, one per electron, fill the interval $[-Q,Q]$ with density $\rho(k)$ per site, so that $n=\int_{-Q}^{Q}\rho\,dk$. The spin rapidities $\lambda$ fill the real line with density $\sigma(\lambda)$. Our starting point is the pair of Lieb–Wu equations,

$$\rho(k)=\frac1{2\pi}+\cos k\int_{-\infty}^{\infty}g_1(\sin k-\lambda)\,\sigma(\lambda)\,d\lambda,$$

$$\sigma(\lambda)+\int_{-\infty}^{\infty}g_2(\lambda-\lambda')\,\sigma(\lambda')\,d\lambda'=\int_{-Q}^{Q}g_1(\lambda-\sin k)\,\rho(k)\,dk,$$

with the Lorentzians $g_\alpha(x)=\alpha u/[\pi(\alpha^2u^2+x^2)]$. Below, $J_0$ and $J_1$ are Bessel functions, and $K_0$ and $K_1$ are modified Bessel functions of the second kind. The symbol $K_\rho$ is reserved for the Luttinger parameter of Problem 7.

## Problem 1. Remove the spin variables

Reduce the Lieb–Wu equations to one equation for $\rho(k)$.

**Solution.** The second equation is a convolution in $\lambda$, and the Fourier transform of $g_\alpha$ is $e^{-\alpha u|\omega|}$. Solving for $\sigma$ multiplies the transform of the charge distribution by $e^{-u|\omega|}/(1+e^{-2u|\omega|})$. Inserting $\sigma$ into the first equation multiplies it by another $e^{-u|\omega|}$. The combined transfer function is $1/(1+e^{2u|\omega|})$, so

$$\rho(k)=\frac1{2\pi}+\cos k\int_{-Q}^{Q}R(\sin k-\sin k')\,\rho(k')\,dk', \tag{1}$$

$$R(x)=\frac1\pi\int_0^\infty\frac{\cos\omega x}{1+e^{2u\omega}}\,d\omega .$$

The kernel $R$ is even and smooth. Because $|\cos\omega x|\le1$, it obeys

$$|R(x)|\le R(0)=\frac{\ln2}{2\pi u}. \tag{2}$$

We use equation (1) to define $\rho(k)$ on the whole zone $[-\pi,\pi]$, including the unoccupied part.

## Problem 2. Solve the half-filled chain

Show that $Q=\pi$ corresponds to $n=1$, and find the density $\rho_0(k)$ for this case.

**Solution.** For a continuous function $f$, the product $\cos k\,f(\sin k)$ is the derivative of a periodic function. Hence

$$\int_{-\pi}^{\pi}\cos k\,f(\sin k)\,dk=0. \tag{3}$$

By (1), $\rho$ equals $1/2\pi$ plus a term of this form. Its integral over the whole zone is therefore 1 for any $Q$, and $Q=\pi$ gives $n=1$.

For $Q=\pi$, identity (3) also removes the second term of $\rho$ from the integral in (1), leaving the constant $1/2\pi$. With $\int_{-\pi}^{\pi}\cos(\omega\sin k')\,dk'=2\pi J_0(\omega)$ we obtain

$$2\pi\rho_0(k)=1+2\cos k\int_0^\infty\frac{J_0(\omega)\cos(\omega\sin k)}{1+e^{2u\omega}}\,d\omega. \tag{4}$$

## Problem 3. Find the holon energy

The Bethe ansatz assigns to each charge rapidity a dressed energy $\kappa(k)$. This is the change in $E-\mu N$ when that rapidity is occupied, including the rearrangement of all the others. We take its standard equation as a premise:

$$\kappa(k)=-2t\cos k-\mu+\int_{-Q}^{Q}\cos k'\,R(\sin k-\sin k')\,\kappa(k')\,dk'. \tag{5}$$

Occupied rapidities have $\kappa\le0$, and for $Q<\pi$ the boundary satisfies $\kappa(\pm Q)=0$.

A **holon** is a vacancy among the charge rapidities. It carries the charge of one missing electron and no spin. It costs the energy $-\kappa(k)$, and its momentum $p$ obeys $|dp/dk|=2\pi\rho(k)$. Find the holon energy $e_h(k)$ at half filling, with the convention that it is measured at $\mu=U/2$.

**Solution.** Equation (5) shows that $\kappa$ equals $-2t\cos k$ plus a function of $\sin k$. For $Q=\pi$, identity (3) removes that function from the integral. The remaining integral follows from

$$\int_{-\pi}^{\pi}\cos^2k'\,\cos(\omega\sin k')\,dk'=\frac{2\pi J_1(\omega)}{\omega},$$

and the half-filled solution is

$$\kappa_0(k)=-2t\cos k-\mu-4t\int_0^\infty\frac{J_1(\omega)\cos(\omega\sin k)}{\omega\,(1+e^{2u\omega})}\,d\omega .$$

Now set $\mu=U/2$, reverse the sign, and use $2/(1+e^{2u\omega})=e^{-u\omega}/\cosh u\omega$:

$$\boxed{e_h(k)=\frac U2+2t\cos k+2t\int_0^\infty\frac{J_1(\omega)\cos(\omega\sin k)\,e^{-u\omega}}{\omega\cosh u\omega}\,d\omega} \tag{6}$$

At a general chemical potential the holon costs $-\kappa_0(k)=e_h(k)+\mu-U/2$.

## Problem 4. Locate the band minimum and the gap

Show that $e_h$ has its minimum at $k=\pi$, and that the chain is an insulator at $n=1$ for every $U>0$.

**Solution.** Put $k=\pi+\varphi$ with $|\varphi|<\pi/2$, and define $s=\sin\varphi$. Then $\sin k=-s$ and $\cos k=-\sqrt{1-s^2}$. In (4) and (6), write $2/(1+e^{2u\omega})=1-\tanh u\omega$ and use the partial-fraction expansion

$$\tanh u\omega=\frac2u\sum_{j=0}^\infty\frac{\omega}{\omega^2+x_j^2},\qquad x_j=\frac{(2j+1)\pi}{2u}.$$

Four standard Bessel integrals, valid for $|s|<1$ and $x>0$, are needed:

$$\int_0^\infty J_0(\omega)\cos\omega s\,d\omega=\frac1{\sqrt{1-s^2}},\qquad \int_0^\infty\frac{J_1(\omega)\cos\omega s}{\omega}\,d\omega=\sqrt{1-s^2},$$

$$\int_0^\infty\frac{\omega J_0(\omega)\cos\omega s}{\omega^2+x^2}\,d\omega=K_0(x)\cosh xs,$$

$$\int_0^\infty\frac{J_1(\omega)\cos\omega s}{\omega^2+x^2}\,d\omega=\frac1{x^2}-\frac{K_1(x)\cosh xs}{x}.$$

In (6), the second integral cancels the term $2t\cos k$. Since $\sum_jx_j^{-2}=u^2/2$, the terms $1/x_j^2$ from the fourth integral add up to $-2tu$, which cancels $U/2$. What remains is

$$e_h=\frac{4t}{u}\sum_{j=0}^\infty\frac{K_1(x_j)}{x_j}\cosh x_js. \tag{7}$$

In (4), the first integral cancels the leading 1, and the third gives $2\pi\rho_0=(2/u)\cos\varphi\sum_jK_0(x_j)\cosh x_js$. We measure the momentum from $k=\pi$ and take it to increase with $\varphi$. Integrating with $ds=\cos\varphi\,d\varphi$ gives

$$p=\frac2u\sum_{j=0}^\infty\frac{K_0(x_j)}{x_j}\sinh x_js. \tag{8}$$

Every term of (7) is positive and is smallest at $s=0$. On the other half of the zone, where $\cos k>0$, equation (6) gives $e_h(k)=e_h(\pi-k)+4t\cos k$, which exceeds $e_h(\pi-k)$. The minimum over the zone is thus at $k=\pi$. We call it $\Delta/2$:

$$\Delta=2e_h(\pi)=\frac{8t}{u}\sum_{j=0}^\infty\frac{K_1(x_j)}{x_j}>0. \tag{9}$$

The filled zone stays the ground state as long as no holon has a negative cost, which requires $\mu\ge U/2-\Delta/2$. The particle–hole transformation $c_{i\tau}\to(-1)^ic^\dagger_{i\tau}$ maps $n$ to $2-n$ and $\mu$ to $U-\mu$, so the upper limit is $U/2+\Delta/2$. The density stays at $n=1$ over a window of chemical potential of width $\Delta$. This is the **Mott gap**, and $\mu=U/2$ is its centre.

## Problem 5. Find the effective mass

Define $m$ by $e_h=\Delta/2+p^2/2m+O(p^4)$ and calculate it.

**Solution.** The mass is a curvature with respect to the momentum $p$, so both (7) and (8) must be expanded. Introduce the sums

$$S_0=\sum_{j=0}^\infty K_0(x_j),\qquad S_1=\sum_{j=0}^\infty x_jK_1(x_j).$$

For small $s$,

$$e_h=\frac\Delta2+\frac A2s^2+O(s^4),\qquad p=Ps+O(s^3),$$

with $A=4tS_1/u$ and $P=2S_0/u$. Eliminating $s$ gives

$$\boxed{m=\frac{P^2}{A}=\frac{S_0^2}{u\,t\,S_1}} \tag{10}$$

Both sums converge and have positive terms. The mass is therefore finite and positive for every $U>0$.

## Problem 6. Add a small density of holes

Let $\nu=U/2-\Delta/2-\mu>0$ be the distance of the chemical potential below the lower edge of the gap. At fixed $U$, find $\nu$ and the charge velocity $v_c=\kappa'(Q)/2\pi\rho(Q)$ for small $\delta$, each with its first correction.

**Solution.** For $Q$ slightly below $\pi$, the empty rapidities form a pocket around $k=\pi$. It occupies $|s|<b$, with $b=\sin Q$.

*Step 1: equations on the pocket.* Write each integral in (1) and (5) as the integral over the whole zone minus the integral over the pocket. By (3), the whole-zone parts reproduce $\rho_0$ and $\kappa_0$. Inside the pocket, define $r=\rho/\cos\varphi$ and $h=-\kappa$. Since $\cos k\,dk=-ds$ there,

$$r(s)=\frac{p'(s)}{2\pi}+\int_{-b}^{b}R(s-s')\,r(s')\,ds', \tag{11}$$

$$h(s)=e_h(s)-\frac\Delta2-\nu+\int_{-b}^{b}R(s-s')\,h(s')\,ds', \tag{12}$$

where $e_h(s)$ and $p(s)$ are the functions (7) and (8), and $h(\pm b)=0$. The whole-zone integral of $\rho$ is 1, so the pocket holds the doping:

$$\delta=\int_{-b}^{b}r\,ds,\qquad v_c=\frac{h'(b)}{2\pi r(b)}.$$

By (2), the integral terms in (11) and (12) are at most $\eta=2bR(0)$ times the largest magnitude of the unknown function. Iteration therefore converges for $\eta<1$. Within the pocket, $R(s-s')=R(0)+O(b^2)$.

*Step 2: the doping.* One iteration of (11) gives

$$r=\frac{P}{2\pi}\left[1+\eta+O(b^2)\right],\qquad \delta=\frac{Pb}{\pi}\left[1+\eta+O(b^2)\right].$$

Inverting, we find $b=(\pi\delta/P)[1-\eta+O(\delta^2)]$ and $\eta=\delta/\delta_*+O(\delta^2)$, with the doping scale

$$\delta_*=\frac{P}{2\pi R(0)}=\frac{2S_0}{\ln2}. \tag{13}$$

*Step 3: the chemical potential.* Subtracting from (12) its value at $s=b$ gives $h=\tfrac12A(s^2-b^2)+O(b^4)$. The integral of this function over the pocket is $-\tfrac23Ab^3$ to leading order. The condition $h(b)=0$ then reads

$$\nu=\frac{Ab^2}{2}\left[1-\frac23\eta+O(b^2)\right].$$

Inserting $b$ and using $m=P^2/A$,

$$\nu=\frac{\pi^2\delta^2}{2m}\left[1-\frac83\frac{\delta}{\delta_*}+O(\delta^2)\right]. \tag{14}$$

*Step 4: the velocity.* With $h'(b)=Ab+O(b^3)$, the velocity is $(Ab/P)[1-\eta+O(b^2)]$. Inserting $b$ once more,

$$\boxed{v_c=\frac{\pi\delta}{m}\left[1-2\frac{\delta}{\delta_*}+O(\delta^2)\right]} \tag{15}$$

## Problem 7. Characterize the Mott transition

Find the charge compressibility $dn/d\mu$ and the Luttinger parameter $K_\rho$, defined by

$$\frac{dn}{d\mu}=\frac{2K_\rho}{\pi v_c}.$$

With this normalization, free electrons with two spin directions have $K_\rho=1$. Compare the results with those for free spinless fermions in the holon band.

**Solution.** Since $dn=-d\delta$ and $d\mu=-d\nu$, we have $dn/d\mu=(d\nu/d\delta)^{-1}$. Differentiating (14) gives

$$\boxed{\frac{dn}{d\mu}=\frac{m}{\pi^2\delta}\left[1+4\frac{\delta}{\delta_*}+O(\delta^2)\right]} \tag{16}$$

In the product of (15) and (16) the mass cancels:

$$\boxed{K_\rho=\frac12+\frac{\delta}{\delta_*}+O(\delta^2)} \tag{17}$$

As a check, the Bethe ansatz also gives $K_\rho=\xi(b)^2/2$, where the dressed charge $\xi$ solves (11) with the source term replaced by 1. One iteration gives $\xi=1+\eta$, which reproduces (17).

Now fill the band $\Delta/2+p^2/2m$ with free fermions, one per momentum state. The states are spaced by $2\pi/L$, so a density $\delta$ fills them up to $p_F=\pi\delta$. The Fermi energy above the band bottom is $\pi^2\delta^2/2m$, the Fermi velocity is $\pi\delta/m$, and the density of states per site is $m/\pi^2\delta$. These are the leading terms of (14), (15) and (16). In these quantities, dilute holons are **free spinless fermions**, and their interaction first enters at relative order $\delta/\delta_*$.

To leading order in $\nu$,

$$\delta=\frac{\sqrt{2m\nu}}{\pi},\qquad \frac{dn}{d\mu}=\frac1\pi\sqrt{\frac{m}{2\nu}}.$$

The density is continuous across the gap edge. The compressibility is zero inside the gap and diverges as $\nu^{-1/2}$ on the doped side, while the charge velocity falls to zero. Because $\delta_*>0$, the limit $K_\rho\to\tfrac12$ as $\delta\to0$ holds for every $U>0$.

## Problem 8. Take the small-U limit

Show that for $u\to0$ the holon band near its minimum takes the relativistic form $e_h=\sqrt{(\Delta/2)^2+v^2p^2}$. Find $v$, $m$ and the results of doping in this limit.

**Solution.** Small $u$ means large $x_0=\pi/2u=2\pi t/U$. Put $\theta=x_0s$ and hold it fixed, so that $s=\theta/x_0\to0$ and $k$ approaches the band minimum at $\pi$. The functions $e^xK_0(x)$ and $e^xK_1(x)$ decrease with $x$, so term $j$ of (7) or (8) is at most $e^{-2j(x_0-|\theta|)}$ times the term $j=0$. As $x_0\to\infty$, each series reduces to its first term:

$$e_h=\frac{8t}{\pi}K_1(x_0)\cosh\theta,\qquad p=\frac4\pi K_0(x_0)\sinh\theta.$$

The identity $\cosh^2\theta-\sinh^2\theta=1$ eliminates $\theta$:

$$e_h=\sqrt{\left(\frac\Delta2\right)^2+v^2p^2},\qquad \Delta=\frac{16t}{\pi}K_1(x_0),\qquad v=2t\,\frac{K_1(x_0)}{K_0(x_0)}. \tag{18}$$

Expanding the square root for small $p$ gives

$$\boxed{m=\frac{\Delta}{2v^2}} \tag{19}$$

For large argument, $K_\alpha(x)=\sqrt{\pi/2x}\,e^{-x}\,[1+(4\alpha^2-1)/8x+O(x^{-2})]$. Therefore

$$\Delta\simeq\frac8\pi\sqrt{Ut}\;e^{-2\pi t/U},\qquad v=2t+\frac{U}{2\pi}+O(U^2/t).$$

As $U\to0$, the velocity tends to $v=2t$, the Fermi velocity of the half-filled band $-2t\cos k$. The leading terms of (15) and (16) then become

$$m\simeq\frac{\Delta}{8t^2},\qquad v_c\simeq\frac{8\pi t^2\delta}{\Delta},\qquad \frac{dn}{d\mu}\simeq\frac{\Delta}{8\pi^2t^2\delta}.$$

The table compares both forms of the mass with the full result. Here $\Delta$ and $m$ come from the series (9) and (10), and $v$ from (18).

| $U/t$ | $\Delta/t$ | $mt$ | $v/2t$ | $\Delta/(2v^2m)$ | $\Delta/(8t^2m)$ |
|---|---|---|---|---|---|
| 0.5 | 6.46 × 10⁻⁶ | 7.48 × 10⁻⁷ | 1.039 | 1.0000 | 1.080 |
| 1 | 0.00503 | 5.42 × 10⁻⁴ | 1.077 | 1.0000 | 1.160 |
| 2 | 0.173 | 0.0163 | 1.149 | 1.0012 | 1.322 |
| 4 | 1.29 | 0.0952 | 1.285 | 1.0229 | 1.689 |

In the rows with $U\le2t$, equation (19) reproduces the mass to better than one percent. Setting $v=2t$ overestimates the mass by a factor that starts as $1+U/2\pi t$.

The gap and the velocity define a length $\ell=2v/\Delta$. Keeping the first term of $S_0$ in (13) gives

$$\delta_*=\frac{\pi\Delta}{4v\ln2}=\frac{\pi}{2\ell\ln2}. \tag{20}$$

The condition $\delta\ll\delta_*$ thus says that the mean holon spacing $1/\delta$ is large compared with $\ell$. It also keeps the holons in the parabolic part of (18), because $vp_F/(\Delta/2)=\pi\delta\ell$. As $U\to0$, the scale $\delta_*$ shrinks exponentially together with the gap. The range of doping described by (17) closes in this way, which reconciles the limit $K_\rho\to\tfrac12$ with the value $K_\rho=1$ at $U=0$.

## Problem 9. Apply the result to a weakly interacting channel

A model channel has the assumed parameters $t=$ 1 eV, $U=$ 1.5 eV and $a=$ 0.4 nm. Find its gap and its holon mass. Then, at a hole doping $\delta=$ 0.0004 and zero temperature, find $\nu$, the charge velocity, $K_\rho$ and the quantum capacitance per unit length,

$$C_Q=\frac{q_e^2}{a}\frac{dn}{d\mu},$$

where $q_e$ is the elementary charge. All results are those of the model.

**Solution.** To restore units, multiply velocities by $a/\hbar$, masses by $\hbar^2/a^2$ and lengths by $a$.

*The insulator.* The coupling is $u=$ 0.375, so $x_0=$ 4.19. Equation (9) gives $\Delta=$ 51.3 meV. The velocity in (18) is 1.35 × 10⁶ m/s, compared with the limiting value $2ta/\hbar=$ 1.22 × 10⁶ m/s.

In units of the free-electron mass, the holon mass is 0.002461 from the full series (10) and 0.002461 from the relativistic form (19). With $v=2t$ and the same gap it is 0.003052, which is too large by 24 percent.

*The doping range.* The length $\ell$ is 34.8 nm, and (13) gives $\delta_*=$ 0.0261. The mean holon spacing is $a/\delta=$ 1000 nm, more than ten times $\ell$. The expansion parameter is $\delta/\delta_*=$ 0.0153.

*The doped channel.* Equations (14) to (17) give the following values. The first two columns of numbers use the leading terms, and the last includes the terms in $\delta/\delta_*$.

| Quantity | Free holons, $m=\Delta/8t^2$ | Free holons, $m$ from (10) | With first correction |
|---|---|---|---|
| $\nu$ (meV) | 0.123 | 0.153 | 0.147 |
| $v_c$ (m/s) | 1.19 × 10⁵ | 1.48 × 10⁵ | 1.43 × 10⁵ |
| $C_Q$ (pF/m) | 650 | 524 | 556 |
| $K_\rho$ | 1/2 | 1/2 | 0.515 |

At leading order, halving the doping halves the charge velocity, doubles the quantum capacitance and moves the chemical potential four times closer to the gap edge. With $v_c$ in ordinary units, the definition of $K_\rho$ gives

$$C_Q\,v_c=\frac{2K_\rho\,q_e^2}{\pi\hbar}\;\longrightarrow\;\frac{q_e^2}{\pi\hbar}\qquad(\delta\to0).$$

At the Mott transition the diverging capacitance and the vanishing velocity therefore have a finite product. It is independent of $t$, $a$ and $U>0$, and it is half the value for the same channel at $U=0$.